# Why HF-nitric silicon etching has a falling apparent activation energy: a program that tests the result

```python
"""
Result under test: when HF diffusion through a liquid film and a first-order
surface reaction act in series, the apparent activation energy of etching is
    E_app = w_s E_s + w_d E_d,   w_i = R_i / (R_s + R_d),   R_i = 1 / k_i,
and dE_app/dT = -w_s w_d (E_s - E_d)^2 / (k_B T^2), so it falls on heating.
k_s: surface rate constant, k_d: diffusivity / film thickness (both nm/s).
E_s, E_d: their activation energies (eV). beta = 1/(k_B T) (1/eV).
Material parameters are rough round values for a nitric-rich polishing etch,
except k_s, which is simply chosen to equal k_d at 300 K.
Flux means HF molecules per nm^2 per second.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

KB = constants.k / constants.e              # eV/K
T_REF = 300.0                               # K, equal resistances here
E_SURF, E_DIFF, E_VISC = 0.45, 0.18, 0.17   # eV
FILM = 2.0e4                                # nm
D_REF = 2.0e9                               # nm^2/s
HF_BULK = 0.3                               # molecules/nm^3
NITRIC_BULK = 9.0                           # molecules/nm^3
SI_DENSITY = 50.0                           # atoms/nm^3
HF_PER_SI, NITRIC_PER_SI = 6.0, 4.0 / 3.0   # NO released equals nitric used
HEAT_PER_SI = 9.0                           # eV released per Si atom
CONDUCTIVITY_SI = 0.6                       # W/(m K), value for water
HEAT_DIFFUSIVITY = 1.4e11                   # nm^2/s, value for water
NO_SOLUBILITY = 1.0e-3                      # molecules/nm^3, rough, 1 atm
STIR_POWER = 0.5                            # bubble-stirring exponent


def arrhenius(T, energy):
    """Factor relative to the reference temperature."""
    return np.exp(-energy * (1 / (KB * T) - 1 / (KB * T_REF)))


def k_surface(T, energy=E_SURF):
    return D_REF / FILM * arrhenius(T, energy)


def k_film(T):
    return D_REF / FILM * arrhenius(T, E_DIFF)


def apparent_energy(rate, T, step=0.02):
    """Minus the slope of ln(rate) against beta, by central difference."""
    beta = 1 / (KB * T)
    low, high = rate(1 / (KB * (beta - step))), rate(1 / (KB * (beta + step)))
    return np.log(low / high) / (2 * step)


def transient_flux(T, surface_energy=E_SURF, cells=40, steps=400):
    """Diffusion equation marched implicitly from a uniform bath."""
    D, ks, h = D_REF * arrhenius(T, E_DIFF), k_surface(T, surface_energy), FILM / cells
    dt = 0.05 * FILM**2 / D
    matrix = np.eye(cells + 1)
    r = D * dt / h**2
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] += [-r, 2 * r, -r]
    matrix[0, 0] += 2 * r + 2 * ks * dt / h     # half cell at the surface
    matrix[0, 1] -= 2 * r
    advance = np.linalg.inv(matrix)             # last node stays at bath value
    conc = np.full(cells + 1, HF_BULK)
    for _ in range(steps):
        conc = advance @ conc
    return ks * conc[0]


def series_flux(T, transport=k_film):
    return HF_BULK / (1 / k_surface(T) + 1 / transport(T))


def weight_surface(T, surface_energy=E_SURF):
    rs, rd = 1 / k_surface(T, surface_energy), 1 / k_film(T)
    return rs / (rs + rd)


def average_energy(T, surface_energy=E_SURF):
    w = weight_surface(T, surface_energy)
    return w * surface_energy + (1 - w) * E_DIFF


# Series law, weighted average, and its slope against the diffusion equation
temperatures = [273.0, 285.0, 300.0, 310.0, 323.0]
T_COLD, T_HOT = temperatures[0], temperatures[-1]
measured = []
for T in temperatures:
    assert abs(transient_flux(T) / series_flux(T) - 1) < 1e-8
    measured.append(apparent_energy(transient_flux, T))
    assert abs(measured[-1] - average_energy(T)) < 1e-5
assert np.all(np.diff(measured) < 0)
slope_numeric = (apparent_energy(transient_flux, T_REF + 1)
                 - apparent_energy(transient_flux, T_REF - 1)) / 2
w_ref = weight_surface(T_REF)
slope_formula = -w_ref * (1 - w_ref) * (E_SURF - E_DIFF)**2 / (KB * T_REF**2)
assert abs(slope_numeric / slope_formula - 1) < 1e-3

# Mathematical limits (these temperatures are not bath conditions)
assert abs(apparent_energy(transient_flux, 150.0) - E_SURF) < 1e-3
assert abs(apparent_energy(transient_flux, 900.0) - E_DIFF) < 1e-3

# A surface step of lower energy than diffusion must also give a fall
E_LOW = 0.05
low_case = [apparent_energy(lambda t: transient_flux(t, E_LOW), T)
            for T in (T_COLD, T_HOT)]
assert low_case[1] < low_case[0]
assert abs(low_case[0] - average_energy(T_COLD, E_LOW)) < 1e-5

# Parallel paths: rate-weighted average, rising on heating
parallel = []
for T in (T_COLD, T_HOT):
    parallel.append(apparent_energy(lambda t: k_surface(t) + k_film(t), T))
    share = k_surface(T) / (k_surface(T) + k_film(T))
    assert abs(parallel[-1] - share * E_SURF - (1 - share) * E_DIFF) < 1e-5
assert parallel[1] > parallel[0]

# An Arrhenius line through two points averages the local energy over beta
beta_cold, beta_hot = 1 / (KB * T_COLD), 1 / (KB * T_HOT)
two_point = (np.log(transient_flux(T_HOT) / transient_flux(T_COLD))
             / (beta_cold - beta_hot))
mean_energy = quad(lambda b: average_energy(1 / (KB * b)),
                   beta_hot, beta_cold)[0] / (beta_cold - beta_hot)
assert abs(two_point - mean_energy) < 1e-6


# Second-order surface reaction, same rate constant at bath concentration
def surface_fraction(T):
    ratio = k_surface(T) / k_film(T)
    return brentq(lambda x: ratio * x**2 - (1 - x), 0, 1, xtol=1e-14)


def second_order_flux(T):
    return k_surface(T) * HF_BULK * surface_fraction(T)**2


second = []
for T in (T_COLD, T_REF, T_HOT):
    x = surface_fraction(T)
    theta = (1 - x) / x
    wd = 2 * theta / (1 + 2 * theta)
    second.append(apparent_energy(second_order_flux, T))
    assert abs(second[-1] - (1 - wd) * E_SURF - wd * E_DIFF) < 1e-5
assert second[0] > second[1] > second[2]


# Convective layer: normal velocity -a y^2, a proportional to viscosity^(-1/2)
def k_convective(T):
    D = D_REF * arrhenius(T, E_DIFF)
    a_ref = 3 * D_REF * (gamma(4 / 3) / FILM)**3
    a = a_ref * arrhenius(T, E_VISC)**0.5
    integral = quad(lambda s: np.exp(-a * (s * FILM)**3 / (3 * D)), 0, 8,
                    epsabs=1e-12, epsrel=1e-11)[0]
    return D / (FILM * integral)


e_convective = apparent_energy(k_convective, T_REF)
assert abs(k_convective(T_REF) / k_film(T_REF) - 1) < 1e-8
assert abs(e_convective - (2 * E_DIFF / 3 + E_VISC / 6)) < 1e-6


def convective_flux(T):
    return series_flux(T, k_convective)


convective = [apparent_energy(convective_flux, T) for T in (T_COLD, T_HOT)]
assert convective[1] < convective[0]

# Bubble stirring: transport constant multiplied by (flux/reference flux)^p
FLUX_REF = series_flux(T_REF)


def bubble_flux(T):
    def mismatch(u):
        kd = k_film(T) * np.exp(STIR_POWER * u)
        return u - np.log(HF_BULK / (1 / k_surface(T) + 1 / kd) / FLUX_REF)
    return FLUX_REF * np.exp(brentq(mismatch, -10, 10, xtol=1e-13))


bubble = []
for T in (T_COLD, T_HOT):
    kd = k_film(T) * (bubble_flux(T) / FLUX_REF)**STIR_POWER
    wd = (1 / kd) / (1 / kd + 1 / k_surface(T))
    formula = ((1 - wd) * E_SURF + wd * E_DIFF) / (1 - STIR_POWER * wd)
    bubble.append(apparent_energy(bubble_flux, T))
    assert abs(bubble[-1] - formula) < 1e-5
assert bubble[1] < bubble[0]

# Reaction heat leaving only through the liquid: a rough estimate
conductivity = CONDUCTIVITY_SI / constants.e * 1e-9     # eV/(s nm K)
HEAT_LAYER = FILM * (HEAT_DIFFUSIVITY / D_REF)**(1 / 3)


def surface_rise(T, flux):
    def mismatch(rise):
        heat = flux(T + rise) / HF_PER_SI * HEAT_PER_SI
        return rise - heat * HEAT_LAYER / conductivity
    return brentq(mismatch, 0, 30, xtol=1e-11)


def heated_energy(T, flux):
    return apparent_energy(lambda t: flux(t + surface_rise(t, flux)), T)


heated = [heated_energy(T, series_flux) for T in (T_COLD, T_HOT)]
combined = [heated_energy(T, convective_flux) for T in (T_COLD, T_HOT)]
assert heated[1] < heated[0] and combined[1] < combined[0]

# A surface prefactor proportional to T adds w_s k_B T to the local energy
# at given weights; here it is matched anew at each temperature
prefactor = []
for T in (T_COLD, T_HOT):
    def flux_with_prefactor(t):
        return HF_BULK / (T / (t * k_surface(t)) + 1 / k_film(t))
    prefactor.append(apparent_energy(flux_with_prefactor, T))
    assert abs(prefactor[-1] - average_energy(T)
               - weight_surface(T) * KB * T) < 1e-5

si_flux = FLUX_REF / HF_PER_SI
etch_ref = si_flux / SI_DENSITY
no_excess = NITRIC_PER_SI * si_flux / k_film(T_REF)
nitric_drop = NITRIC_PER_SI * si_flux / (k_film(T_REF) * NITRIC_BULK)

print(f"Input energies: surface {E_SURF:.2f} eV, diffusion {E_DIFF:.2f} eV,"
      f" viscosity {E_VISC:.2f} eV")
print(f"Film thickness: {FILM:.0f} nm; HF diffusivity at 300 K: {D_REF:.1e} nm^2/s")
print(f"Bulk HF: {HF_BULK:.2f} per nm^3; bulk nitric acid: {NITRIC_BULK:.1f} per nm^3")
print(f"Silicon: {SI_DENSITY:.0f} atoms per nm^3; HF per Si atom: {HF_PER_SI:.0f}")
print(f"Film diffusion time at 300 K: {FILM**2 / D_REF:.2f} s")
for T, energy in zip(temperatures, measured):
    rate = transient_flux(T) / HF_PER_SI / SI_DENSITY
    w = weight_surface(T)
    print(f"T = {T:.0f} K: k_s = {k_surface(T):.3e} nm/s, k_d = {k_film(T):.3e} nm/s")
    print(f"  weights: surface {w:.3f}, diffusion {1 - w:.3f};"
          f" etch rate {rate:.1f} nm/s; E_app {energy:.3f} eV")
print(f"HF flux at 300 K: {FLUX_REF:.3e} per nm^2 per s")
print(f"Etch rate at 300 K, converted: {etch_ref * 0.06:.2f} micrometre/min")
print(f"Slope of E_app at 300 K: numerical {slope_numeric:.5f} eV/K,"
      f" formula {slope_formula:.5f} eV/K")
print(f"Fall of E_app from 273 to 323 K: {measured[0] - measured[-1]:.3f} eV")
print(f"Two-point Arrhenius energy, 273 to 323 K: {two_point:.3f} eV")
print("Variants below: E_app at 273 K, then at 323 K")
print(f"Surface energy {E_LOW:.2f} eV instead: {low_case[0]:.3f}, {low_case[1]:.3f} eV")
print(f"Parallel paths: {parallel[0]:.3f}, {parallel[1]:.3f} eV")
print(f"Second-order surface step: {second[0]:.3f}, {second[2]:.3f} eV")
print(f"Convective layer: {convective[0]:.3f}, {convective[1]:.3f} eV")
print(f"Bubble stirring, p = {STIR_POWER:.1f}: {bubble[0]:.3f}, {bubble[1]:.3f} eV")
print(f"Reaction heating: {heated[0]:.3f}, {heated[1]:.3f} eV")
print(f"Convective layer plus heating: {combined[0]:.3f}, {combined[1]:.3f} eV")
print(f"Surface prefactor proportional to T, matched anew at each temperature: {prefactor[0]:.3f}, {prefactor[1]:.3f} eV")
print(f"Second-order E_app at 300 K: {second[1]:.3f} eV")
print(f"Transport energy of convective layer: {e_convective:.3f} eV")
print(f"Heat input: {HEAT_PER_SI:.1f} eV per Si; conductivity"
      f" {CONDUCTIVITY_SI:.1f} W/(m K)")
print(f"Heat diffusivity: {HEAT_DIFFUSIVITY:.1e} nm^2/s;"
      f" thermal layer: {HEAT_LAYER:.0f} nm")
print(f"Surface temperature rise: {surface_rise(T_COLD, series_flux):.2f} K at 273 K,"
      f" {surface_rise(T_HOT, series_flux):.2f} K at 323 K")
print(f"NO excess at surface if all stays dissolved, 300 K: {no_excess:.4f} per nm^3")
print(f"Rough NO solubility: {NO_SOLUBILITY:.4f} per nm^3;"
      f" excess/solubility: {no_excess / NO_SOLUBILITY:.0f}")
print(f"Nitric acid depletion at surface, 300 K: {100 * nitric_drop:.2f} percent")
print(f"Recession speed / k_d at 300 K: {etch_ref / k_film(T_REF):.1e}")
print("no test failed")
```

Printed output:

```
Input energies: surface 0.45 eV, diffusion 0.18 eV, viscosity 0.17 eV
Film thickness: 20000 nm; HF diffusivity at 300 K: 2.0e+09 nm^2/s
Bulk HF: 0.30 per nm^3; bulk nitric acid: 9.0 per nm^3
Silicon: 50 atoms per nm^3; HF per Si atom: 6
Film diffusion time at 300 K: 0.20 s
T = 273 K: k_s = 1.788e+04 nm/s, k_d = 5.023e+04 nm/s
  weights: surface 0.737, diffusion 0.263; etch rate 13.2 nm/s; E_app 0.379 eV
T = 285 K: k_s = 4.001e+04 nm/s, k_d = 6.932e+04 nm/s
  weights: surface 0.634, diffusion 0.366; etch rate 25.4 nm/s; E_app 0.351 eV
T = 300 K: k_s = 1.000e+05 nm/s, k_d = 1.000e+05 nm/s
  weights: surface 0.500, diffusion 0.500; etch rate 50.0 nm/s; E_app 0.315 eV
T = 310 K: k_s = 1.753e+05 nm/s, k_d = 1.252e+05 nm/s
  weights: surface 0.417, diffusion 0.583; etch rate 73.0 nm/s; E_app 0.292 eV
T = 323 K: k_s = 3.454e+05 nm/s, k_d = 1.642e+05 nm/s
  weights: surface 0.322, diffusion 0.678; etch rate 111.3 nm/s; E_app 0.267 eV
HF flux at 300 K: 1.500e+04 per nm^2 per s
Etch rate at 300 K, converted: 3.00 micrometre/min
Slope of E_app at 300 K: numerical -0.00235 eV/K, formula -0.00235 eV/K
Fall of E_app from 273 to 323 K: 0.112 eV
Two-point Arrhenius energy, 273 to 323 K: 0.324 eV
Variants below: E_app at 273 K, then at 323 K
Surface energy 0.05 eV instead: 0.131, 0.103 eV
Parallel paths: 0.251, 0.363 eV
Second-order surface step: 0.353, 0.268 eV
Convective layer: 0.378, 0.240 eV
Bubble stirring, p = 0.5: 0.424, 0.417 eV
Reaction heating: 0.381, 0.272 eV
Convective layer plus heating: 0.380, 0.243 eV
Surface prefactor proportional to T, matched anew at each temperature: 0.396, 0.276 eV
Second-order E_app at 300 K: 0.301 eV
Transport energy of convective layer: 0.148 eV
Heat input: 9.0 eV per Si; conductivity 0.6 W/(m K)
Heat diffusivity: 1.4e+11 nm^2/s; thermal layer: 82426 nm
Surface temperature rise: 0.13 K at 273 K, 1.14 K at 323 K
NO excess at surface if all stays dissolved, 300 K: 0.0333 per nm^3
Rough NO solubility: 0.0010 per nm^3; excess/solubility: 33
Nitric acid depletion at surface, 300 K: 0.37 percent
Recession speed / k_d at 300 K: 5.0e-04
no test failed
```
